# Peak gate temperature from a gate-resistance reading: verification in Python

```python
"""Gate-resistance thermometry: mean rise versus peak rise.

Result under test: if the temperature rise along a gate is a parabola that
vanishes at both ends, then peak rise = 3/2 * mean rise (60 K -> 90 K).
The end-to-end resistance, with a linear resistance law, reports the mean.

Symbols: W gate length from anchor to anchor (the device's gate width);
K sum of thermal conductivity times area of all layers (W m/K);
q heating per length (W/m); rises are measured from base temperature.
SI units inside; engineering units in the printout.
All material values are rough typical ones for a suspended GaN bridge.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------------- inputs ----------------
reading = 60.0             # K, mean rise reported by the gate
T_base = 300.0             # K
W = 100e-6                 # m
bridge_width = 10e-6       # m
bridge_thick = 2e-6        # m
k_gan = 150.0              # W/(m K)
k_gold = 300.0             # W/(m K)
metal_area = 2e-12         # m^2, source + gate + drain metal
gate_area = 0.2e-12        # m^2, gate metal alone
rho_gate = 3e-8            # ohm m at base temperature
alpha = 3e-3               # 1/K, linear coefficient at base temperature
curvature = 2e-4           # 1/K, quadratic over linear coefficient
sense_current = 1e-3       # A
k_air = 0.026              # W/(m K)
air_distance = 100e-6      # m, distance to surrounding cold solid
heating_slope = 3e-3       # 1/K, fractional fall of heating per kelvin
k_silicon = 150.0          # W/(m K), anchors
k_power = 1.4              # GaN law T**(-k_power), applied to the gold too
source_width = 0.5e-6      # m, heated strip in the thick-substrate case

bridge_area = bridge_width * bridge_thick
K = k_gan * bridge_area + k_gold * metal_area
R0 = rho_gate * W / gate_area

# ---------------- symbolic test from a general quadratic ----------------
x, a0, a1, a2 = sp.symbols("x a0 a1 a2")
Ws, m = sp.symbols("W m", positive=True)
general = a0 + a1 * x + a2 * x**2
coeffs = sp.solve([general.subs(x, 0), general.subs(x, Ws),
                   sp.integrate(general, (x, 0, Ws)) / Ws - m],
                  [a0, a1, a2], dict=True)[0]
profile = general.subs(coeffs)
x_top = sp.solve(sp.diff(profile, x), x)[0]
assert sp.simplify(x_top - Ws / 2) == 0
assert sp.simplify(profile.subs(x, x_top) - sp.Rational(3, 2) * m) == 0
assert sp.simplify(sp.diff(profile, x, 2)).subs({m: 1, Ws: 1}) < 0

# ---------------- independent heat solver ----------------
N = 2000
grid = np.linspace(0.0, W, N + 1)
h = W / N
cell = np.full(N + 1, h)
cell[[0, -1]] = h / 2


def solve_bridge(q, side_loss=0.0, slope=0.0, r_end=1e-3):
    """Finite-volume rise for heating q*(1-slope*rise), loss side_loss*rise,
    and thermal resistance r_end (K/W) from each end to base."""
    link = K / h
    diag = np.full(N + 1, 2 * link)
    diag[[0, -1]] = link + 1 / r_end
    diag += (side_loss + q * slope) * cell
    bands = np.zeros((3, N + 1))
    bands[0, 1:] = -link
    bands[1] = diag
    bands[2, :-1] = -link
    return solve_banded((1, 1), bands, q * cell)


def gate_resistance(rise, curv=0.0):
    """Series sum of the resistances of all slices."""
    rho = rho_gate * (1 + alpha * (rise + curv * rise**2))
    return np.sum(rho * cell) / gate_area


def linear_reading(resistance):
    return (resistance / R0 - 1) / alpha


# ---------------- main result ----------------
peak = 1.5 * reading
power = 8 * K * peak / W
rise = solve_bridge(power / W)
R_hot = gate_resistance(rise)
assert abs(linear_reading(R_hot) - reading) < 1e-3
assert abs(rise.max() - peak) < 1e-3
hot_fraction = 1 / np.sqrt(3)
assert abs(np.sum(cell[rise > reading]) / W - hot_fraction) < 2 / N


# ---------------- side loss to air ----------------
def fin_ratio(u):
    return (1 - 1 / np.cosh(u)) / (1 - np.tanh(u) / u)


air_loss = 2 * np.pi * k_air / np.log(air_distance / (bridge_width / 4))
u_air = W / 2 * np.sqrt(air_loss / K)
peak_air = reading * fin_ratio(u_air)
for loss in (air_loss, 100 * air_loss, 3000 * air_loss):
    t = solve_bridge(1.0, side_loss=loss)
    numeric = t.max() / linear_reading(gate_resistance(t))
    assert abs(numeric - fin_ratio(W / 2 * np.sqrt(loss / K))) < 2e-5
assert abs(fin_ratio(0.01) - 1.5) < 1e-4 and fin_ratio(1000.0) < 1.002

# ---------------- heating that falls with temperature ----------------
u_el = brentq(lambda u: 1 - np.tanh(u) / u - heating_slope * reading,
              0.01, 10)
peak_el = (1 - 1 / np.cosh(u_el)) / heating_slope
q_el = u_el**2 * K / (heating_slope * (W / 2)**2)
t = solve_bridge(q_el, slope=heating_slope)
assert abs(linear_reading(gate_resistance(t)) - reading) < 1e-3
assert abs(t.max() - peak_el) < 1e-3

# ---------------- anchors that warm up ----------------
# each anchor: isothermal disc of the bridge's area on a silicon half-space
r_anchor = 1 / (4 * k_silicon * np.sqrt(bridge_area / np.pi))
s = 4 * K * r_anchor / W
delta = reading / (s + 2 / 3)
end_rise = s * delta
peak_anchor = (1 + s) * delta
t = solve_bridge(8 * K * delta / W**2, r_end=r_anchor)
assert abs(linear_reading(gate_resistance(t)) - reading) < 1e-3
assert abs(t.max() - peak_anchor) < 1e-3 and abs(t[0] - end_rise) < 1e-3


# ---------------- conductivity that falls with temperature ----------------
def from_kirchhoff(psi):
    p = 1 - k_power
    return T_base * ((1 + p * psi / T_base)**(1 / p) - 1)


def kirchhoff_mean(psi_top):
    return quad(lambda z: from_kirchhoff(4 * psi_top * z * (1 - z)), 0, 1)[0]


psi_top = brentq(lambda p: kirchhoff_mean(p) - reading, 10, 150)
peak_k = from_kirchhoff(psi_top)


def conduction(z, y):
    # y[0] rise, y[1] scaled conductivity times gradient, y[2] running mean
    return np.vstack([y[1] * (1 + y[0] / T_base)**k_power,
                      np.full_like(z, -8 * psi_top), y[0]])


z0 = np.linspace(0, 1, 41)
guess = np.vstack([4 * peak * z0 * (1 - z0), 4 * peak * (1 - 2 * z0),
                   reading * z0])
bvp = solve_bvp(conduction, lambda l, r: np.array([l[0], r[0], l[2]]),
                z0, guess, tol=1e-7)
assert bvp.success
assert abs(bvp.sol(0.5)[0] - peak_k) < 1e-3
assert abs(bvp.sol(1.0)[2] - reading) < 1e-3

# ---------------- curved resistance law ----------------


def curved_mean(p):
    return 2 * p / 3 + curvature * 8 * p**2 / 15


peak_lin = brentq(lambda p: curved_mean(p) - reading, 10, 200)
target = reading + curvature * reading**2     # calibrated at uniform temperature
peak_cal = brentq(lambda p: curved_mean(p) - target, 10, 200)
for p, want in ((peak_lin, reading), (peak_cal, target)):
    t = solve_bridge(8 * K * p / W**2)
    assert abs(linear_reading(gate_resistance(t, curvature)) - want) < 1e-3

# ---------------- small extra heating and cross-bridge difference --------
sense_power = sense_current**2 * R_hot
sense_rise = reading * sense_power / power
cross_drop = power / W * bridge_width / (8 * k_gan * bridge_thick)


# ---------------- contrast: finger on a thick substrate ----------------
def corner_integral(a, b):
    """Integral of 1/r over an a-by-b rectangle, r from one corner."""
    return b * np.arcsinh(a / b) + a * np.arcsinh(b / a)


half = source_width / 2
for a in (0.2 * W, 0.8 * W, source_width):
    corner = np.arctan2(half, a)
    polar = (quad(lambda f: a / np.cos(f), 0, corner)[0]
             + quad(lambda f: half / np.sin(f), corner, np.pi / 2)[0])
    assert abs(polar / corner_integral(a, half) - 1) < 1e-7


def finger(z):             # z = position / W, between 0 and 1
    return (corner_integral(z * W, half)
            + corner_integral((1 - z) * W, half))


finger_mean = 2 * quad(finger, 0, 0.5, limit=200)[0]
finger_ratio = finger(0.5) / finger_mean
finger_end = corner_integral(W, half) / finger_mean
assert 1 < finger_ratio < 1.5

# ---------------- printout ----------------
print("INPUTS (rough typical values)")
print(f"reported mean rise              {reading:.1f} K")
print(f"base temperature                {T_base:.0f} K")
print(f"gate length anchor to anchor    {W*1e6:.0f} um")
print(f"bridge width, thickness         {bridge_width*1e6:.0f}, "
      f"{bridge_thick*1e6:.0f} um")
print(f"conductivity GaN, gold, silicon {k_gan:.0f}, {k_gold:.0f}, "
      f"{k_silicon:.0f} W/(m K)")
print(f"area of all metal, of gate      {metal_area*1e12:.1f}, "
      f"{gate_area*1e12:.1f} um^2")
print(f"gate resistivity at base        {rho_gate*1e8:.1f} uohm cm")
print(f"linear resistance coefficient   {alpha:.4f} 1/K")
print("MAIN RESULT")
print(f"gate resistance cold, hot       {R0:.2f}, {R_hot:.2f} ohm")
print(f"reading from solver resistance  {linear_reading(R_hot):.3f} K")
print(f"peak rise, 3/2 rule             {peak:.2f} K")
print(f"peak rise, heat solver          {rise.max():.3f} K")
print(f"peak gate temperature           {T_base+peak:.1f} K")
print(f"gate fraction above the mean    {hot_fraction:.3f}")
print(f"K (conductivity times area)     {K*1e9:.2f} nW m/K")
print(f"power needed                    {power*1e3:.2f} mW")
print(f"power per gate width            {power/W*1e-3:.3f} W/mm")
print("NEGLECTED EFFECTS, each alone, reading kept at its input value")
print(f"air: loss, long-cylinder model  {air_loss:.4f} W/(m K)")
print(f"air: u, peak rise               {u_air:.3f}, {peak_air:.2f} K")
print(f"heating slope assumed           {heating_slope:.4f} 1/K")
print(f"heating slope: u, peak rise     {u_el:.3f}, {peak_el:.2f} K")
print(f"anchor thermal resistance       {r_anchor:.0f} K/W")
print(f"anchor: s, end rise             {s:.4f}, {end_rise:.2f} K")
print(f"anchor: peak rise               {peak_anchor:.2f} K")
print(f"conductivity exponent assumed   {k_power:.1f}")
print(f"falling conductivity: peak rise {peak_k:.2f} K")
print(f"resistance curvature assumed    {curvature:.1e} 1/K")
print(f"curvature, linear law: peak     {peak_lin:.2f} K")
print(f"curvature, calibrated: peak     {peak_cal:.2f} K")
print(f"sense current                   {sense_current*1e3:.1f} mA")
print(f"sense power, mean rise          {sense_power*1e6:.1f} uW, "
      f"{sense_rise:.3f} K")
print(f"centre-to-edge drop over width, if heat enters evenly through the film thickness  {cross_drop:.2f} K")
print("CONTRAST: same reading, finger on a thick uniform substrate, if the gate ends where heating ends and carries no heat")
print(f"heated strip width              {source_width*1e6:.1f} um")
print(f"peak-to-mean ratio              {finger_ratio:.3f}")
print(f"peak rise                       {reading*finger_ratio:.1f} K")
print(f"end rise                        {reading*finger_end:.1f} K")
print("all assertions hold")
```

Output:

```
INPUTS (rough typical values)
reported mean rise              60.0 K
base temperature                300 K
gate length anchor to anchor    100 um
bridge width, thickness         10, 2 um
conductivity GaN, gold, silicon 150, 300, 150 W/(m K)
area of all metal, of gate      2.0, 0.2 um^2
gate resistivity at base        3.0 uohm cm
linear resistance coefficient   0.0030 1/K
MAIN RESULT
gate resistance cold, hot       15.00, 17.70 ohm
reading from solver resistance  60.000 K
peak rise, 3/2 rule             90.00 K
peak rise, heat solver          90.000 K
peak gate temperature           390.0 K
gate fraction above the mean    0.577
K (conductivity times area)     3.60 nW m/K
power needed                    25.92 mW
power per gate width            0.259 W/mm
NEGLECTED EFFECTS, each alone, reading kept at its input value
air: loss, long-cylinder model  0.0443 W/(m K)
air: u, peak rise               0.175, 89.95 K
heating slope assumed           0.0030 1/K
heating slope: u, peak rise     0.830, 89.00 K
anchor thermal resistance       661 K/W
anchor: s, end rise             0.0951, 7.49 K
anchor: peak rise               86.25 K
conductivity exponent assumed   1.4
falling conductivity: peak rise 93.60 K
resistance curvature assumed    2.0e-04 1/K
curvature, linear law: peak     88.74 K
curvature, calibrated: peak     89.79 K
sense current                   1.0 mA
sense power, mean rise          17.7 uW, 0.041 K
centre-to-edge drop over width, if heat enters evenly through the film thickness  1.08 K
CONTRAST: same reading, finger on a thick uniform substrate, if the gate ends where heating ends and carries no heat
heated strip width              0.5 um
peak-to-mean ratio              1.046
peak rise                       62.7 K
end rise                        34.5 K
all assertions hold
```
